# Harrison's Tight-Binding Valence Edge and the Natural Band Offset: verification in Python

```python
"""
Result under test: the zincblende valence edge from atomic p levels,
    E_v = (e_c + e_a)/2 - sqrt(h^2 + V^2),   h = (e_c - e_a)/2,
    V = (4/3) V_pp_sigma + (8/3) V_pp_pi = eta * hbar^2/(m d^2),
and the natural offset E_v(A) - E_v(B) between two compounds.
e_c, e_a: cation and anion p energies (eV, common vacuum zero); d: bond length (nm).
A is a channel, B a barrier. A positive offset is a barrier for holes in A.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from pyscf import gto

HB2M = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m in eV nm^2
ETA_SS, ETA_SP, ETA_SIG, ETA_PI = -1.40, 1.84, 3.24, -0.81   # Harrison's coefficients
DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)

# Rough, rounded model parameters (eV, nm)
A = dict(pc=-5.5, pa=-9.0, sc=-11.5, sa=-18.5, d=0.245)
B = dict(pc=-3.5, pa=-10.5, sc=-8.0, sa=-21.0, d=0.245)


def pp_block(n, sig, pi):
    """p-p coupling matrix for a bond along the unit vector n."""
    return pi * np.eye(3) + (sig - pi) * np.outer(n, n)


def bulk(m, k=np.zeros(3), strain=np.zeros((3, 3))):
    """Eight-orbital Hamiltonian, order s,x,y,z on cation then on anion."""
    C = np.zeros((4, 4), complex)
    for n0 in DIRS:
        bond = (np.eye(3) + strain) @ n0 * m['d']
        length = np.linalg.norm(bond)
        n, u = bond / length, HB2M / length**2
        T = np.zeros((4, 4))
        T[0, 0] = ETA_SS * u
        T[0, 1:] = ETA_SP * u * n
        T[1:, 0] = -ETA_SP * u * n
        T[1:, 1:] = pp_block(n, ETA_SIG * u, ETA_PI * u)
        C += T * np.exp(1j * (k @ bond))
    Dc = np.diag([m['sc']] + [m['pc']] * 3)
    Da = np.diag([m['sa']] + [m['pa']] * 3)
    return np.block([[Dc, C], [C.conj().T, Da]])


def top(m, **kw):
    """Highest of the four filled bands, by diagonalization."""
    return np.linalg.eigvalsh(bulk(m, **kw))[3]


def formula(m, eta=2.16):
    h = (m['pc'] - m['pa']) / 2
    V = eta * HB2M / m['d']**2
    S = np.hypot(h, V)
    return (m['pc'] + m['pa']) / 2 - S, h, V, S


# Bond resolution of p orbitals, tested on real Gaussian integrals
def gaussian_pp(n):
    mol = gto.M(atom=[['H', (0, 0, 0)], ['Li', tuple(3.0 * np.asarray(n))]],
                unit='Bohr', verbose=0,
                basis={'H': [[1, [0.8, 1.0]]], 'Li': [[1, [0.5, 1.0]]]})
    return (mol.intor('int1e_kin') + mol.intor('int1e_nuc'))[:3, 3:]


along_z = gaussian_pp([0, 0, 1])
for n in DIRS:
    assert np.allclose(gaussian_pp(n), pp_block(n, along_z[2, 2], along_z[0, 0]),
                       atol=1e-8)

# Edge, degeneracy, position in k space, weights and derivatives
rng = np.random.default_rng(3)
for m in (A, B):
    Ev, h, V, S = formula(m)
    E, U = np.linalg.eigh(bulk(m))
    assert np.allclose(E[1:4], Ev, atol=1e-9)
    a_lat = 4 * m['d'] / np.sqrt(3)
    for scale in (1.0, 0.1):
        for k in rng.uniform(-1, 1, (400, 3)) * scale * 2 * np.pi / a_lat:
            assert top(m, k=k) < Ev + 1e-9
    anion_weight = np.sum(abs(U[5:8, 1:4])**2) / 3
    assert abs(anion_weight - (1 + h / S) / 2) < 1e-9
    x = 1e-4
    slope_a = (top(dict(m, pa=m['pa'] + x)) - top(dict(m, pa=m['pa'] - x))) / (2 * x)
    assert abs(slope_a - (1 + h / S) / 2) < 1e-6
    slope_d = (top(m, strain=x * np.eye(3)) - top(m, strain=-x * np.eye(3))) / (2 * x)
    assert abs(slope_d - 2 * V**2 / S) < 1e-4

# Limits of equal levels and of strong polarity
equal = dict(A, pc=-7.0, pa=-7.0)
assert abs(top(equal) - (-7.0 - formula(equal)[2])) < 1e-9
polar = np.linalg.eigvalsh([[20.0, 1.0], [1.0, -20.0]])[0]
assert abs(polar - (-20.0 - 1.0 / 40.0)) < 1e-4

# p-band width from zone centre to X, against free electrons
flat = dict(A, pc=0.0, pa=0.0)
a_lat = 4 * flat['d'] / np.sqrt(3)
p_only = np.ix_([1, 2, 3, 5, 6, 7], [1, 2, 3, 5, 6, 7])
kX = np.array([2 * np.pi / a_lat, 0, 0])
unit = HB2M / flat['d']**2
width_tb = (np.linalg.eigvalsh(bulk(flat)[p_only])[0]
            - np.linalg.eigvalsh(bulk(flat, k=kX)[p_only])[0]) / unit
wave = 2 * np.pi / a_lat * np.array([[1, 1, 1], [0, 1, 1]])
free = HB2M * np.sum(wave**2, axis=1) / 2
width_free = (free[0] - free[1]) / unit
assert abs(width_tb + 4 * ETA_PI) < 1e-9
assert abs(width_free - 3 * np.pi**2 / 8) < 1e-9
assert abs(width_tb / width_free - 1) < 0.15

# (001) junction: the in-plane p combination along [110] forms a closed chain
e110 = np.array([1, 1, 0]) / np.sqrt(2)


def layer_couplings(m):
    u = HB2M / m['d']**2
    out = []
    for sign in (1, -1):
        bonds = [n for n in DIRS if n[2] * sign > 0]
        T = sum(pp_block(n, ETA_SIG * u, ETA_PI * u) for n in bonds)
        t = e110 @ T @ e110
        assert np.allclose(T @ e110, t * e110)          # no mixing with other p
        assert abs(sum(n @ e110 for n in bonds)) < 1e-12  # no mixing with s
        out.append(t)
    return out


def junction_edges(bond_factor, cells=300):
    onsite = np.array([A['pc'], A['pa']] * cells + [B['pc'], B['pa']] * cells)
    tA, tB = layer_couplings(A), layer_couplings(B)
    hop = np.array(tA * cells + tB * cells)[:-1]
    hop[2 * cells - 1] = bond_factor * (tA[1] + tB[1]) / 2
    E, U = eigh_tridiagonal(onsite, hop)
    edges = []
    for start, m in ((0, A), (2 * cells, B)):
        lo, hi = start + 2 * cells // 3, start + 4 * cells // 3
        deep = np.sum(U[lo:hi]**2, axis=0)
        edges.append(E[(deep > 0.05) & (E < m['pa'])].max())
    return edges


EvA, hA, VA, SA = formula(A)
EvB, hB, VB, SB = formula(B)
offset = EvA - EvB
junction = {}
for factor in (1.0, 0.5):
    eA, eB = junction_edges(factor)
    # tolerance: confinement shift and level spacing of the finite chain
    assert abs(eA - EvA) < 5e-3 and abs(eB - EvB) < 5e-3
    junction[factor] = eA - eB

mean_part = (A['pc'] + A['pa'] - B['pc'] - B['pa']) / 2
bond_part = SB - SA

# Neglected effects, as changes of the offset (eV)
hybrid = [(m['sc'] + m['sa'] + 3 * (m['pc'] + m['pa'])) / 8 for m in (A, B)]
dipole = hybrid[1] - hybrid[0]          # step that aligns the average hybrids

Lx = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]]) / np.sqrt(2)
Ly = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2)
Lz = np.diag([1, 0, -1])
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]
so = np.linalg.eigvalsh(sum(np.kron(L, s) for L, s in zip((Lx, Ly, Lz), spin)))
so_fraction = so[-1] / (so[-1] - so[0])
assert abs(so_fraction - 1 / 3) < 1e-12
split_A, split_B = 0.35, 0.40           # rough spin-orbit splittings
so_change = so_fraction * (split_A - split_B)

w_pd, depth_A, depth_B = 1.0, 16.0, 8.0   # assumed coupling, rough d-level depths


def d_push(depth):
    return np.linalg.eigvalsh([[0.0, w_pd], [w_pd, -depth]])[1]


d_change = d_push(depth_A) - d_push(depth_B)

misfit, poisson = 0.003, 1.2            # rough misfit and out-of-plane response
strain = np.diag([-misfit, -misfit, poisson * misfit])
strain_change = -(top(B, strain=strain) - EvB)
eta_change = (formula(A, 2.16 * 1.1)[0] - formula(B, 2.16 * 1.1)[0]) - offset
anion_change = -(formula(dict(B, pa=B['pa'] + 0.5))[0] - EvB)

gap_A, gap_B = 1.4, 2.7                 # rough gaps
kT = const.k * 300 / const.e
mass, thick = 0.6, 3.0                  # rough hole mass (m_e), barrier width (nm)
kappa = np.sqrt(2 * mass * offset / HB2M)

print(f"hbar^2/m = {HB2M:.5f} eV nm^2")
print(f"eta = 4/3*({ETA_SIG}) + 8/3*({ETA_PI}) = {4/3*ETA_SIG + 8/3*ETA_PI:.2f}")
print(f"s coefficients: ss sigma {ETA_SS:.2f}, sp sigma {ETA_SP:.2f}")
print(f"p-band width, fit: {width_tb:.3f} hbar^2/(m d^2)")
print(f"p-band width, free electrons: {width_free:.3f} hbar^2/(m d^2)")
for name, m in (("channel A", A), ("barrier B", B)):
    Ev, h, V, S = formula(m)
    print(f"{name}: p levels cation {m['pc']:.1f}, anion {m['pa']:.1f} eV")
    print(f"{name}: s levels cation {m['sc']:.1f}, anion {m['sa']:.1f} eV")
    print(f"{name}: bond length {m['d']:.3f} nm")
    print(f"{name}: mean p level {(m['pc']+m['pa'])/2:.3f} eV, h = {h:.3f} eV")
    print(f"{name}: V = {V:.3f} eV, sqrt(h^2+V^2) = {S:.3f} eV")
    print(f"{name}: E_v formula {Ev:.3f} eV, diagonalized {top(m):.3f} eV")
    print(f"{name}: polarity {h/S:.3f}, anion weight {(1+h/S)/2:.3f}")
    print(f"{name}: dE_v/dln(d) = {2*V**2/S:.3f} eV")
print(f"natural valence offset A-B = {offset:.3f} eV = {offset*const.e:.3e} J")
print(f"  part from mean p levels = {mean_part:.3f} eV")
print(f"  part from bond terms = {bond_part:.3f} eV")
print(f"junction chain offset, full interface bond = {junction[1.0]:.3f} eV")
print(f"junction chain offset, halved interface bond = {junction[0.5]:.3f} eV")
print(f"rough gaps A, B = {gap_A:.1f}, {gap_B:.1f} eV")
print(f"conduction step = {gap_B - gap_A - offset:.3f} eV")
print(f"average hybrid levels A, B = {hybrid[0]:.3f}, {hybrid[1]:.3f} eV")
print(f"offset change, hybrid-aligning dipole (sign depends on rough s levels) = {dipole:+.3f} eV")
print(f"offset with that dipole = {offset + dipole:.3f} eV")
print(f"rough spin-orbit splittings A, B = {split_A:.2f}, {split_B:.2f} eV")
print(f"offset change, spin-orbit = {so_change:+.3f} eV")
print(f"assumed p-d coupling {w_pd:.1f} eV, depths {depth_A:.0f}, {depth_B:.0f} eV")
print(f"offset change, cation d repulsion = {d_change:+.3f} eV")
print(f"barrier in-plane strain {-100*misfit:.1f} %, normal {100*poisson*misfit:.2f} %")
print(f"offset change, strained barrier = {strain_change:+.4f} eV")
print(f"offset change, eta raised 10 % = {eta_change:+.3f} eV")
print(f"offset change, barrier anion level +0.5 eV = {anion_change:+.3f} eV")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"Boltzmann factor exp(-offset/kT) = {np.exp(-offset/kT):.1e}")
print(f"Boltzmann factor ratio per 0.1 eV = {np.exp(0.1/kT):.1f}")
print(f"hole mass {mass:.1f} m_e, barrier width {thick:.1f} nm")
print(f"decay constant, assumed parabolic band = {kappa:.2f} 1/nm")
print(f"zero-field tunnelling factor, assumed parabolic band = {np.exp(-2*kappa*thick):.1e}")
print("tests ok")
```

Running it gives:

```
hbar^2/m = 0.07620 eV nm^2
eta = 4/3*(3.24) + 8/3*(-0.81) = 2.16
s coefficients: ss sigma -1.40, sp sigma 1.84
p-band width, fit: 3.240 hbar^2/(m d^2)
p-band width, free electrons: 3.701 hbar^2/(m d^2)
channel A: p levels cation -5.5, anion -9.0 eV
channel A: s levels cation -11.5, anion -18.5 eV
channel A: bond length 0.245 nm
channel A: mean p level -7.250 eV, h = 1.750 eV
channel A: V = 2.742 eV, sqrt(h^2+V^2) = 3.253 eV
channel A: E_v formula -10.503 eV, diagonalized -10.503 eV
channel A: polarity 0.538, anion weight 0.769
channel A: dE_v/dln(d) = 4.623 eV
barrier B: p levels cation -3.5, anion -10.5 eV
barrier B: s levels cation -8.0, anion -21.0 eV
barrier B: bond length 0.245 nm
barrier B: mean p level -7.000 eV, h = 3.500 eV
barrier B: V = 2.742 eV, sqrt(h^2+V^2) = 4.446 eV
barrier B: E_v formula -11.446 eV, diagonalized -11.446 eV
barrier B: polarity 0.787, anion weight 0.894
barrier B: dE_v/dln(d) = 3.382 eV
natural valence offset A-B = 0.943 eV = 1.511e-19 J
  part from mean p levels = -0.250 eV
  part from bond terms = 1.193 eV
junction chain offset, full interface bond = 0.943 eV
junction chain offset, halved interface bond = 0.943 eV
rough gaps A, B = 1.4, 2.7 eV
conduction step = 0.357 eV
average hybrid levels A, B = -9.188, -8.875 eV
offset change, hybrid-aligning dipole (sign depends on rough s levels) = +0.312 eV
offset with that dipole = 1.256 eV
rough spin-orbit splittings A, B = 0.35, 0.40 eV
offset change, spin-orbit = -0.017 eV
assumed p-d coupling 1.0 eV, depths 16, 8 eV
offset change, cation d repulsion = -0.061 eV
barrier in-plane strain -0.3 %, normal 0.36 %
offset change, strained barrier = -0.0159 eV
offset change, eta raised 10 % = -0.060 eV
offset change, barrier anion level +0.5 eV = -0.444 eV
kT at 300 K = 0.02585 eV
Boltzmann factor exp(-offset/kT) = 1.4e-16
Boltzmann factor ratio per 0.1 eV = 47.9
hole mass 0.6 m_e, barrier width 3.0 nm
decay constant, assumed parabolic band = 3.85 1/nm
zero-field tunnelling factor, assumed parabolic band = 9.0e-11
tests ok
```
